# Biquadratic Spin Coupling from a Harmonic Bond Coordinate: test program

```python
"""
Result under test: a harmonic bond coordinate u with energy
    E(u, c) = (J0 + g*u)*c + k*u**2/2,     c = e1.e2 (unit spins),
can be integrated out to give E_eff(c) = J0*c - B*c**2, B = g**2/(2k) > 0.
J0: exchange energy (positive = antiferromagnetic), g: its slope with bond
length, k: bond stiffness, mu: bond mass, omega = sqrt(k/mu).
Hartree atomic units are used; some tests use scaled units as noted.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import minimize, minimize_scalar

J0, g, k, mu, r0 = 1.0e-4, -4.0e-4, 0.05, 5.0e4, 6.0
B = g**2 / (2 * k)
omega = np.sqrt(k / mu)
hartree_meV = 1000 * const.physical_constants["Hartree energy in eV"][0]
kB = const.k / const.physical_constants["Hartree energy"][0]
rng = np.random.default_rng(7)

print(f"J0 = {J0:.3e} hartree")
print(f"g = {g:.3e} hartree/bohr")
print(f"k = {k:.3f} hartree/bohr^2")
print(f"mu = {mu:.1e} electron masses")
print(f"undistorted bond length = {r0:.2f} bohr")
print(f"omega = {omega:.3e} hartree")
print(f"B = {B:.3e} hartree = {B * hartree_meV:.5f} meV")
print(f"B/J0 = {B / J0:.4f}")

# --- One bond: direct minimization over the bond coordinate ---------------
for c in (-1.0, -0.4, 0.0, 0.7, 1.0):
    res = minimize_scalar(lambda u: ((J0 + g * u) * c + k * u**2 / 2) / J0)
    assert abs(res.fun - (J0 * c - B * c**2) / J0) < 1e-10
    assert abs(res.x + g * c / k) < 1e-6
u_par = res.x
print(f"relaxed u for parallel spins = {u_par:.5f} bohr")
print(f"elastic cost, parallel spins = {k * u_par**2 / 2 * 1e6:.3f} microhartree")
print(f"exchange change, parallel spins = {g * u_par * 1e6:.3f} microhartree")

# --- One bond: classical free energy by quadrature over u -----------------
def free_energy(c, T):
    width = np.sqrt(T / k)
    u = np.linspace(-14 * width, 14 * width, 4001)
    weight = np.exp(-((J0 + g * u) * c + k * u**2 / 2) / T)
    return -T * np.log(weight.sum() * (u[1] - u[0]))

for kelvin in (10, 300):
    T = kB * kelvin
    for c in (-1.0, -0.5, 0.3, 1.0):
        change = free_energy(c, T) - free_energy(0.0, T)
        assert abs(change - (J0 * c - B * c**2)) < 1e-6 * B
    B_T = free_energy(0, T) - (free_energy(1, T) + free_energy(-1, T)) / 2
    print(f"B from free energy at {kelvin} K = {B_T * 1e6:.5f} microhartree")

# --- Quantum spins and quantum oscillator ---------------------------------
def spin_ops(S):
    m = np.arange(S, -S - 1, -1)
    plus = np.diag(np.sqrt(S * (S + 1) - m[1:] * (m[1:] + 1)), 1)
    return [(plus + plus.T) / 2, (plus - plus.T) / 2j, np.diag(m)]

def spin_dot(S):
    return sum(np.kron(a, a) for a in spin_ops(S)).real

# Scaled units: omega = mu = k = 1
Jq, gq, n_osc = 0.3, 0.4, 45
lower = np.diag(np.sqrt(np.arange(1, n_osc)), 1)
q = (lower + lower.T) / np.sqrt(2)
X1 = spin_dot(1.0)
H = (np.kron(X1, Jq * np.eye(n_osc) + gq * q)
     + np.kron(np.eye(9), np.diag(np.arange(n_osc) + 0.5)))
numeric = np.linalg.eigvalsh(H)[:25]
formula = np.sort([Jq * x - gq**2 * x**2 / 2 + n + 0.5
                   for x, deg in ((-2, 1), (-1, 3), (1, 5))
                   for _ in range(deg) for n in range(20)])[:25]
quantum_error = np.max(np.abs(numeric - formula))
assert quantum_error < 1e-9
print(f"spin-1 pair: largest error of 25 levels = {quantum_error:.1e} omega")

Xh = spin_dot(0.5)
assert np.allclose(Xh @ Xh, 3 / 16 * np.eye(4) - Xh / 2)
# For spin 1 the square is not a combination of 1 and S1.S2
basis = np.column_stack([np.eye(9).ravel(), X1.ravel()])
target = (X1 @ X1).ravel()
fit = np.linalg.lstsq(basis, target, rcond=None)[0]
assert np.linalg.norm(basis @ fit - target) > 0.1
bond12, bond23 = np.kron(Xh, np.eye(2)), np.kron(np.eye(2), Xh)
assert np.linalg.norm(bond12 @ bond23 - bond23 @ bond12) > 0.1

# --- Coupled dynamics of a three-spin chain against the effective model ---
# Scaled units: J0 = k = hbar = 1, spin length 3/2, B = 0.1
# Spins are compared every 0.1 hbar/J0; peaks between these times can be higher
S_len, B_dyn = 1.5, 0.1
g_dyn = np.sqrt(2 * B_dyn)
start = np.array([[1.0, 0.2, 0.3], [-0.3, 1.0, 0.1], [0.2, -0.4, 1.0]])
start /= np.linalg.norm(start, axis=1)[:, None]
times = np.linspace(0, 20, 201)

def bond_cosines(e):
    return np.array([e[0] @ e[1], e[1] @ e[2]])

def spin_rate(e, J):
    grad = np.array([J[0] * e[1], J[0] * e[0] + J[1] * e[2], J[1] * e[1]])
    return np.cross(grad, e).ravel() / S_len

def run(rate, y0):
    sol = solve_ivp(rate, (0, 20), y0, method="DOP853", t_eval=times,
                    rtol=1e-9, atol=1e-11)
    assert sol.success
    return sol.y[:9]

def effective_rate(t, y, strength):
    e = y.reshape(3, 3)
    return spin_rate(e, 1 - 2 * strength * bond_cosines(e))

def coupled_rate(t, y, w):
    e, u, v = y[:9].reshape(3, 3), y[9:11], y[11:]
    force = -w**2 * (u + g_dyn * bond_cosines(e))
    return np.concatenate([spin_rate(e, 1 + g_dyn * u), v, force])

effective = run(lambda t, y: effective_rate(t, y, B_dyn), start.ravel())
bare = run(lambda t, y: effective_rate(t, y, 0.0), start.ravel())
bare_dev = np.max(np.abs(bare - effective))
y0 = np.concatenate([start.ravel(), -g_dyn * bond_cosines(start), [0, 0]])
print(f"dynamics test: B/J0 = {B_dyn}, spin length = {S_len}, "
      f"time span = {times[-1]:.0f} hbar/J0")
deviation = []
for w in (10.0, 20.0, 40.0):
    full = run(lambda t, y: coupled_rate(t, y, w), y0)
    deviation.append(np.max(np.abs(full - effective)))
    print(f"max sampled spin deviation, hbar*omega = {w:.0f} J0: {deviation[-1]:.2e}")
print(f"max sampled spin deviation if B is dropped: {bare_dev:.2e}")
assert deviation[0] > deviation[1] > deviation[2]
assert 2.5 < deviation[1] / deviation[2] < 6
assert deviation[2] < 0.1 * bare_dev

# --- Tetrahedron: real atomic positions, energies in units of J0 ----------
corners = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1.0]])
corners *= r0 / np.sqrt(8)
first, second = np.triu_indices(4, 1)
rigidity = np.zeros((6, 12))
for b, (i, j) in enumerate(zip(first, second)):
    direction = (corners[i] - corners[j]) / r0
    rigidity[b, 3 * i:3 * i + 3] = direction
    rigidity[b, 3 * j:3 * j + 3] = -direction
assert np.linalg.matrix_rank(rigidity) == 6
step = 0.04  # displacement scale in bohr, for good conditioning

def stretches(x):
    pos = corners + step * x.reshape(4, 3)
    return np.sqrt(((pos[first] - pos[second])**2).sum(axis=1)) - r0

def cosines(spins):
    e = spins.reshape(4, 3)
    e = e / np.sqrt((e**2).sum(axis=1))[:, None]
    return (e[first] * e[second]).sum(axis=1)

def tetra_energy(x, c):
    u = stretches(x)
    return np.sum((1 + g / J0 * u) * c + k / (2 * J0) * u**2)

z, xhat = np.array([0, 0, 1.0]), np.array([1.0, 0, 0])
states = {"collinear": (np.array([z, z, -z, -z]), 6),
          "orthogonal pairs": (np.array([z, -z, xhat, -xhat]), 2),
          "regular tetrahedral": (corners, 2 / 3)}
relaxed = {}
for name, (spins, weight) in states.items():
    c = cosines(spins)
    assert abs(c.sum() + 2) < 1e-12
    res = minimize(tetra_energy, np.zeros(12), args=(c,), options={"gtol": 1e-7})
    relaxed[name] = res.fun
    assert abs(res.fun - (-2 - weight * B / J0)) < 1e-7
    print(f"tetrahedron, {name}: E = {res.fun:.5f} J0, "
          f"gain = {(-2 - res.fun) * J0 * 1e6:.4f} microhartree")
gap = (relaxed["regular tetrahedral"] - relaxed["collinear"]) * J0
print(f"regular tetrahedral minus collinear = {gap * 1e6:.4f} microhartree"
      f" = {gap * hartree_meV:.4f} meV")

# Joint search over all spin directions and all atomic positions
runs = [minimize(lambda y: tetra_energy(y[:12], cosines(y[12:])),
                 np.concatenate([np.zeros(12), rng.normal(size=12)]),
                 options={"gtol": 1e-6, "maxiter": 600}) for _ in range(5)]
best = min(runs, key=lambda r: r.fun)
c_best, u_best = cosines(best.x[12:]), stretches(best.x[:12])
assert abs(best.fun - (-2 - 6 * B / J0)) < 1e-6
assert np.all(np.abs(np.abs(c_best) - 1) < 1e-4)
assert np.allclose(u_best, -g * c_best / k, atol=1e-5)
print(f"joint search: lowest E = {best.fun:.5f} J0")
print(f"joint search: parallel bonds = {np.sum(c_best > 0)}, "
      f"antiparallel bonds = {np.sum(c_best < 0)}")
print(f"parallel bond length = {r0 + u_best[c_best > 0].mean():.4f} bohr")
print(f"antiparallel bond length = {r0 + u_best[c_best < 0].mean():.4f} bohr")

# --- Triangle: collinear order needs a finite B (energies in J0) ----------
angle = np.radians(np.arange(0, 360, 3))
a, b = np.meshgrid(angle, angle, indexing="ij")
planar = np.array([np.cos(a), np.cos(b), np.cos(a - b)])
planar_sum, planar_sq = planar.sum(axis=0), (planar**2).sum(axis=0)
e3 = rng.normal(size=(100000, 3, 3))
e3 /= np.linalg.norm(e3, axis=2)[:, :, None]
free = np.array([(e3[:, i] * e3[:, j]).sum(axis=1)
                 for i, j in ((0, 1), (0, 2), (1, 2))])

def triangle_ground(ratio):
    energy = planar_sum - ratio * planar_sq
    index = np.argmin(energy)
    return energy.ravel()[index], planar_sq.ravel()[index] > 3 - 1e-9

for ratio in (B / J0, 0.2, 0.25):
    lowest, _ = triangle_ground(ratio)
    assert abs(lowest - min(-1.5 - 0.75 * ratio, -1 - 3 * ratio)) < 1e-10
    assert np.min(free.sum(axis=0) - ratio * (free**2).sum(axis=0)) > lowest - 1e-10
low, high = 0.0, 1.0
for _ in range(30):
    middle = (low + high) / 2
    if triangle_ground(middle)[1]:
        high = middle
    else:
        low = middle
assert abs(high - 2 / 9) < 1e-6
E_tri, collinear_tri = triangle_ground(B / J0)
assert not collinear_tri
print(f"triangle: collinear above B/J0 = {high:.5f}")
print(f"triangle with the example bonds: E = {E_tri:.4f} J0, "
      f"collinear: {bool(collinear_tri)}")

# --- Atom held on the line between two clamped neighbours --------------------
def shared_energy(x, c1, c2):
    u1, u2 = x, -x
    return ((J0 + g * u1) * c1 + (J0 + g * u2) * c2 + k * (u1**2 + u2**2) / 2) / J0

for c1, c2 in ((1, 1), (1, -1), (0.3, -0.6), (0.5, 0.5)):
    gain = c1 + c2 - minimize_scalar(shared_energy, args=(c1, c2)).fun
    assert abs(gain - B / (2 * J0) * (c1 - c2)**2) < 1e-10
    if abs(c1) == 1:
        print(f"shared atom held on the line, c1 = {c1}, c2 = {c2}: "
              f"gain = {abs(gain) * J0 * 1e6:.4f} microhartree")

print("ALL CHECKS PASSED")
```

Running it gives:

```
J0 = 1.000e-04 hartree
g = -4.000e-04 hartree/bohr
k = 0.050 hartree/bohr^2
mu = 5.0e+04 electron masses
undistorted bond length = 6.00 bohr
omega = 1.000e-03 hartree
B = 1.600e-06 hartree = 0.04354 meV
B/J0 = 0.0160
relaxed u for parallel spins = 0.00800 bohr
elastic cost, parallel spins = 1.600 microhartree
exchange change, parallel spins = -3.200 microhartree
B from free energy at 10 K = 1.60000 microhartree
B from free energy at 300 K = 1.60000 microhartree
spin-1 pair: largest error of 25 levels = 4.0e-14 omega
dynamics test: B/J0 = 0.1, spin length = 1.5, time span = 20 hbar/J0
max sampled spin deviation, hbar*omega = 10 J0: 2.26e-03
max sampled spin deviation, hbar*omega = 20 J0: 6.13e-04
max sampled spin deviation, hbar*omega = 40 J0: 1.53e-04
max sampled spin deviation if B is dropped: 6.69e-01
tetrahedron, collinear: E = -2.09600 J0, gain = 9.6000 microhartree
tetrahedron, orthogonal pairs: E = -2.03200 J0, gain = 3.2000 microhartree
tetrahedron, regular tetrahedral: E = -2.01067 J0, gain = 1.0667 microhartree
regular tetrahedral minus collinear = 8.5333 microhartree = 0.2322 meV
joint search: lowest E = -2.09600 J0
joint search: parallel bonds = 2, antiparallel bonds = 4
parallel bond length = 6.0080 bohr
antiparallel bond length = 5.9920 bohr
triangle: collinear above B/J0 = 0.22222
triangle with the example bonds: E = -1.5120 J0, collinear: False
shared atom held on the line, c1 = 1, c2 = 1: gain = 0.0000 microhartree
shared atom held on the line, c1 = 1, c2 = -1: gain = 3.2000 microhartree
ALL CHECKS PASSED
```
